# Why chelators prevent metal adsorption but remove bound metal slowly: test program

```python
"""Why a chelator prevents metal adsorption but removes bound metal slowly.

Result under test: if only free ions adsorb and bound metal leaves only by
spontaneous desorption, a ligand already in equilibrium with the bath metal
divides uptake by nearly alpha = 1 + K L,
while bound metal obeys s(t) >= s(0) exp(-kd t) for every ligand strength.
Symbols: s bound metal per area, m free ions, c complexes, l free ligand,
N sites per area, ka and kd adsorption and desorption constants, v = ka N,
a wafer area per bath volume, K conditional stability constant,
kf complexation constant, D diffusivity, delta diffusion-film thickness.
Internal units: cm, s, and 1e12 particles (per cm2 or per cm3).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.stats import norm

UNIT = 1e12
MOLAR = const.N_A / 1000 / UNIT       # one mol/L in internal units

# Chosen round parameters
N = 5e14 / UNIT
kd = 5e-4
v = 5e-5
ka = v / N
a = 1.8
K_molar = 1e8
L_molar = 1e-4
kf_molar = 1e6
metal = 1e13 / UNIT
dirty = 1e12 / UNIT
target = 1e10 / UNIT
t_bath = 600.0
D = 1e-5
delta = 2e-3
T = 333.15
zinc_mass = 65.38                     # g/mol
layer_nm = 0.3                        # oxide layer that carries the metal
spread_eV = 0.03

L = L_molar * MOLAR
alpha = 1 + K_molar * L_molar


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def closed_bath(t, s0, c0, alpha_value):
    """Derived low-coverage solution for a closed bath."""
    lam = kd + v * a / alpha_value
    plateau = v * (c0 + a * s0) / alpha_value / lam
    return plateau + (s0 - plateau) * np.exp(-lam * t)


def cleaning_time(alpha_value):
    lam = kd + v * a / alpha_value
    plateau = v * a * dirty / alpha_value / lam
    return np.log((dirty - plateau) / (target - plateau)) / lam


def equilibrium_solution(c0, ligand, K_m):
    """Exact binding equilibrium, including ligand consumption."""
    if ligand == 0 or c0 == 0:
        return c0, 0.0, ligand
    b = c0 + ligand + MOLAR / K_m
    bound = 2 * c0 * ligand / (b + np.sqrt(b * b - 4 * c0 * ligand))
    return c0 - bound, bound, ligand - bound


def kinetics(t_end, s0, c0, ligand, K_m=K_molar, kL_molar=0.0,
             metal_enters_free=False):
    """Integrate full mass-action kinetics; return final bound metal."""
    K = K_m / MOLAR
    kf = kf_molar / MOLAR
    kr = kf / K
    kL = kL_molar / MOLAR
    kx = kL * ka / (kd * K)           # fixed by microscopic reversibility
    stoich = np.array([[1, -1, 0], [-a, 0, -1], [0, a, 1], [0, -a, -1]])

    def rhs(t, y):
        s, m, c, l = y
        adsorb = ka * m * (N - s) - kd * s
        assisted = kL * l * s - kx * c * (N - s)
        complexing = kf * m * l - kr * c
        return stoich @ np.array([adsorb, assisted, complexing])

    def jac(t, y):
        s, m, c, l = y
        grad = np.array([[-ka * m - kd, ka * (N - s), 0, 0],
                         [kL * l + kx * c, 0, -kx * (N - s), kL * s],
                         [0, kf * l, -kr, kf * m]])
        return stoich @ grad

    if metal_enters_free:
        start = (c0, 0.0, ligand)
    else:
        start = equilibrium_solution(c0, ligand, K_m)
    sol = solve_ivp(rhs, (0, t_end), [s0, *start], method="Radau",
                    jac=jac, rtol=1e-8, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


# Free fraction from the exact binding equilibrium
free_exact = equilibrium_solution(metal, L, K_molar)[0] / metal
assert close(free_exact, 1 / alpha, 5e-4)

# Prevention and removal: full kinetics against the derived solution
uptake_plain = kinetics(t_bath, 0, metal, 0)
uptake_chel = kinetics(t_bath, 0, metal, L)
left_plain = kinetics(t_bath, dirty, 0, 0)
left_chel = kinetics(t_bath, dirty, 0, L)
assert close(closed_bath(t_bath, 0, metal, 1), uptake_plain, 2e-3)
assert close(closed_bath(t_bath, 0, metal, alpha), uptake_chel, 2e-3)
assert close(closed_bath(t_bath, dirty, 0, 1), left_plain, 2e-3)
assert close(closed_bath(t_bath, dirty, 0, alpha), left_chel, 2e-3)

# Upper bound on uptake (margin covers the ligand consumed by metal)
for value, factor in ((uptake_plain, 1), (uptake_chel, alpha)):
    bound = v * metal / factor * (1 - np.exp(-kd * t_bath)) / kd
    assert value <= bound * (1 + 5e-4)

# Lower bound on what remains, for ligands from weak to very strong
limit = dirty * np.exp(-kd * t_bath)
for strength in (1e4, 1e6, 1e8, 1e11):
    remaining = kinetics(t_bath, dirty, 0, L, K_m=strength)
    assert remaining >= limit * (1 - 1e-6)
assert close(remaining, limit, 1e-4)

# Plateaus and cleaning time
t_long = 6e4
floor_plain = kinetics(t_long, dirty, 0, 0)
floor_chel = kinetics(t_long, dirty, 0, L)
assert close(closed_bath(t_long, dirty, 0, 1), floor_plain, 2e-3)
assert close(closed_bath(t_long, dirty, 0, alpha), floor_chel, 2e-3)
assert floor_plain > target > floor_chel
t_clean = cleaning_time(alpha)
t_strong = cleaning_time(1 + 1000 * K_molar * L_molar)
assert close(kinetics(t_clean, dirty, 0, L), target, 2e-3)
assert close(kinetics(t_strong, dirty, 0, L, K_m=1000 * K_molar),
             target, 2e-3)

# Assisted desorption speeds both directions and keeps the plateau
kL_double = kd / L_molar
left_assist = kinetics(t_bath, dirty, 0, L, kL_molar=kL_double)
uptake_assist = kinetics(t_bath, 0, metal, L, kL_molar=kL_double)
floor_assist = kinetics(t_long, dirty, 0, L, kL_molar=kL_double)
assert close(left_assist, closed_bath(2 * t_bath, dirty, 0, alpha), 2e-3)
assert close(uptake_assist, closed_bath(2 * t_bath, 0, metal, alpha), 2e-3)
assert close(floor_assist, floor_chel, 2e-3)

# If all metal starts as free ions, right up to the wafer surface, a small
# part adsorbs before the ligand captures the rest
uptake_late = kinetics(t_bath, 0, metal, L, metal_enters_free=True)
extra = uptake_late - uptake_chel
early = v * metal / (kf_molar * L_molar)
assert close(extra, early * np.exp(-kd * t_bath), 1e-2)


def film_rate(v_wall, capture, release, n=80):
    """Slowest decay constant of bound metal behind a diffusion film."""
    h = delta / n
    g = D / h**2
    A = np.zeros((2 * n + 1, 2 * n + 1))
    for first in (1, n + 1):
        for i in range(n):
            p = first + i
            if i > 0:
                A[p, p - 1] += g
                A[p, p] -= g
            if i < n - 1:
                A[p, p + 1] += g
                A[p, p] -= g
            else:
                A[p, p] -= 2 * g      # clean bath at the film edge
    w = 2 * D / h
    share = w / (v_wall + w)
    A[0, 0] -= share * kd
    A[0, 1] += share * v_wall
    A[1, 0] += share * kd / h
    A[1, 1] -= share * v_wall / h
    for i in range(n):
        free, held = 1 + i, n + 1 + i
        A[free, free] -= capture
        A[held, free] += capture
        A[free, held] += release
        A[held, held] -= release
    return 1 / np.max(np.abs(np.linalg.eigvals(np.linalg.inv(A))))


capture = kf_molar * L_molar
release = kf_molar / K_molar
mu = np.sqrt(D / capture)
reach = mu * np.tanh(delta / mu)
for v_test in (v, 100 * v):           # second case: strong readsorption
    bare = film_rate(v_test, 0, 0)
    helped = film_rate(v_test, capture, release)
    assert close(bare, kd / (1 + v_test * delta / D), 2e-3)
    assert close(helped, kd / (1 + v_test * reach / D), 3e-3)
    assert bare < helped < kd
film_plain = film_rate(v, 0, 0) / kd
film_chel = film_rate(v, capture, release) / kd

# Temperature and unequal sites
kT = const.k * T / const.e
barrier = kT * np.log(const.k * T / const.h / kd)


def desorption(temp):
    energy = barrier * const.e / (const.k * temp)
    return const.k * temp / const.h * np.exp(-energy)


assert close(desorption(T), kd, 1e-9)
warm = desorption(T + 10) / kd


def site_left(z):
    return np.exp(-kd * t_clean * np.exp(-spread_eV * z / kT))


spread_left = quad(lambda z: norm.pdf(z) * site_left(z), -8, 8)[0]
classes = norm.ppf((np.arange(20000) + 0.5) / 20000)
assert close(np.mean(site_left(classes)), spread_left, 1e-3)

etch_double = kd * layer_nm * 60
ppb = metal * UNIT / const.N_A * zinc_mass * 1e9


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (chosen, rough regime)")
show("site density N", N * UNIT, "cm^-2")
show("desorption constant kd", kd, "s^-1")
show("adsorption velocity v", v, "cm/s")
show("wafer area per bath volume a", a, "cm^-1")
show("stability constant K", K_molar, "L/mol")
show("ligand concentration L", L_molar, "mol/L")
show("complexation constant kf", kf_molar, "L/(mol s)")
show("metal in contaminated bath", metal * UNIT, "cm^-3")
show("same as zinc, by mass in water of 1 g/cm3", ppb, "ppb", 3)
show("metal on contaminated wafer", dirty * UNIT, "cm^-2")
show("target", target * UNIT, "cm^-2")
show("bath time", t_bath, "s")
show("temperature", T, "K", 5)
show("diffusivity D", D, "cm^2/s")
show("film thickness delta", delta, "cm")
print("PREVENTION AND REMOVAL (full kinetics)")
show("alpha", alpha, "", 5)
show("uptake without ligand", uptake_plain * UNIT, "cm^-2")
show("uptake with ligand", uptake_chel * UNIT, "cm^-2")
show("uptake ratio", uptake_plain / uptake_chel)
show("fraction left, no ligand", left_plain / dirty)
show("fraction left, ligand", left_chel / dirty)
show("limit exp(-kd t)", limit / dirty)
show("final fraction left, no ligand", floor_plain / dirty)
show("final fraction left, ligand", floor_chel / dirty)
show("relaxation constant, no ligand", kd + v * a, "s^-1")
show("relaxation constant, ligand", kd + v * a / alpha, "s^-1", 6)
show("time to target, ligand", t_clean, "s", 5)
show("time to target, ligand", t_clean / 3600, "h", 3)
show("time to target, K 1000 times larger", t_strong, "s", 5)
print("NEGLECTED EFFECTS")
show("largest site occupation", 100 * dirty / N, "%", 2)
show("ligand used by bath metal", 100 * metal / L, "%", 2)
show("film: removal constant / kd, no ligand", film_plain)
show("film: removal constant / kd, ligand", film_chel)
show("capture reaction layer mu", mu * 1e4, "um", 3)
show("capture time 1/(kf L)", 1 / capture, "s", 3)
show("extra uptake if metal starts free up to the wafer", extra * UNIT, "cm^-2", 3)
show("that extra relative to uptake", 100 * extra / uptake_chel, "%", 3)
show("barrier implied by kd (prefactor kB T/h)", barrier, "eV", 3)
show("kd factor for a bath 10 K warmer", warm, "", 3)
show("assumed barrier spread (std. dev.)", spread_eV, "eV", 2)
show("fraction left at time to target, equal sites", target / dirty)
show("same with barrier spread", spread_left, "", 3)
show("assisted constant that doubles the removal constant", kL_double, "L/(mol s)", 3)
show("fraction left at bath time, assisted", left_assist / dirty)
show("uptake with ligand, assisted", uptake_assist * UNIT, "cm^-2")
show("oxide layer assumed for lift-off", layer_nm, "nm", 2)
show("etch rate that doubles the removal constant (random patchy loss)", etch_double, "nm/min", 2)
print("every check passed")
```

It prints:

```
INPUTS (chosen, rough regime)
site density N: 5e+14 cm^-2
desorption constant kd: 0.0005 s^-1
adsorption velocity v: 5e-05 cm/s
wafer area per bath volume a: 1.8 cm^-1
stability constant K: 1e+08 L/mol
ligand concentration L: 0.0001 mol/L
complexation constant kf: 1e+06 L/(mol s)
metal in contaminated bath: 1e+13 cm^-3
same as zinc, by mass in water of 1 g/cm3: 1.09 ppb
metal on contaminated wafer: 1e+12 cm^-2
target: 1e+10 cm^-2
bath time: 600 s
temperature: 333.15 K
diffusivity D: 1e-05 cm^2/s
film thickness delta: 0.002 cm
PREVENTION AND REMOVAL (full kinetics)
alpha: 10001
uptake without ligand: 2.526e+11 cm^-2
uptake with ligand: 2.592e+07 cm^-2
uptake ratio: 9745
fraction left, no ligand: 0.7473
fraction left, ligand: 0.7408
limit exp(-kd t): 0.7408
final fraction left, no ligand: 0.1525
final fraction left, ligand: 1.8e-05
relaxation constant, no ligand: 0.00059 s^-1
relaxation constant, ligand: 0.000500009 s^-1
time to target, ligand: 9213.7 s
time to target, ligand: 2.56 h
time to target, K 1000 times larger: 9210.3 s
NEGLECTED EFFECTS
largest site occupation: 0.2 %
ligand used by bath metal: 0.017 %
film: removal constant / kd, no ligand: 0.9901
film: removal constant / kd, ligand: 0.9984
capture reaction layer mu: 3.16 um
capture time 1/(kf L): 0.01 s
extra uptake if metal starts free up to the wafer: 3.7e+06 cm^-2
that extra relative to uptake: 14.3 %
barrier implied by kd (prefactor kB T/h): 1.07 eV
kd factor for a bath 10 K warmer: 3.04
assumed barrier spread (std. dev.): 0.03 eV
fraction left at time to target, equal sites: 0.01
same with barrier spread: 0.086
assisted constant that doubles the removal constant: 5 L/(mol s)
fraction left at bath time, assisted: 0.5488
uptake with ligand, assisted: 4.512e+07 cm^-2
oxide layer assumed for lift-off: 0.3 nm
etch rate that doubles the removal constant (random patchy loss): 0.009 nm/min
every check passed
```
